# Valency rule for CH$_x$ against C on stepped (211) metals: limits and scaling

## Premises and result

I write $\Delta E_n$ for the adsorption energy of AH$_x$: adsorbed state minus clean surface minus the gas-phase fragment AH$_x$, so binding is negative. The central atom A can take at most $N=x_{\max}$ hydrogens, and $n=N-x$ is the valency left for the surface. This $n$ counts bonds, not metal neighbours. For carbon $N=$ 4.

I assume the following for a series of (211) surfaces:

- each adsorbate keeps its own type of site along the series;
- the sp part of the bonding, $S_n$, depends on the adsorbate but not on the metal;
- the d part is $n\varepsilon$, where the energy per bond $\varepsilon$ depends on the metal but not on $x$.

Then

$$\Delta E_n=S_n+n\varepsilon,\qquad \Delta E_N=S_N+N\varepsilon .$$

The second equation gives $\varepsilon=(\Delta E_N-S_N)/N$. Inserting this in the first,

$$\Delta E_n=\gamma\,\Delta E_N+\xi,\qquad \gamma=\frac{n}{N}=\frac{x_{\max}-x}{x_{\max}},\qquad \xi=S_n-\gamma S_N .$$

The slopes against C are 3/4 for CH, 1/2 for CH$_2$ and 1/4 for CH$_3$. The same formula gives 2/3 and 1/3 for NH and NH$_2$ against N, and 1/2 for OH against O.

## Dimensional analysis

The slope is an energy differentiated with respect to an energy, so it is a pure number. The constants $S_n$ and $S_N$ drop out on differentiation. That leaves $\varepsilon$ as the one energy, and one energy forms no dimensionless group. The slope can therefore depend on $n$ and $N$ alone.

The ratio $\Delta E_n/\Delta E_N$ is different, because it keeps the groups $N\varepsilon/S_N$ and $S_n/S_N$. Below I let the slope depend on a further pure number, in two separate ways: $s$, for an sp part that follows the metal, and $u$, for bonds that share an orbital.

## Regimes of the d energy $\varepsilon$

I take $S_N$ and $\varepsilon$ both negative, so the denominator of the ratio has no zero. For $N|\varepsilon|\ll|S_N|$,

$$\frac{\Delta E_n}{\Delta E_N}=\frac{S_n}{S_N}-\frac{N\xi}{S_N^2}\,\varepsilon+\dots$$

and for $N|\varepsilon|\gg|S_N|$,

$$\frac{\Delta E_n}{\Delta E_N}=\gamma+\frac{\xi}{N\varepsilon}+\dots$$

At $\varepsilon^*=S_N/N$ the ratio is the mean of its two limits, and I take that as the crossover.

For numbers I use a model series with assumed sp parts of −3.0, −2.8, −2.2 and −1.2 eV for C, CH, CH$_2$ and CH$_3$. I also assume that $\varepsilon$ runs from −0.2 eV (weak end) to −1.2 eV (strong end). Carbon adsorption then runs from −3.80 to −7.80 eV.

| Species | $\gamma$ | $\xi$ (eV) | $\Delta E_n$ weak (eV) | $\Delta E_n$ strong (eV) | Ratio weak | Ratio strong |
|---|---|---|---|---|---|---|
| CH | 3/4 | −0.550 | −3.40 | −6.40 | 0.895 | 0.821 |
| CH$_2$ | 1/2 | −0.700 | −2.60 | −4.60 | 0.684 | 0.590 |
| CH$_3$ | 1/4 | −0.450 | −1.40 | −2.40 | 0.368 | 0.308 |

The crossover $\varepsilon^*=$ −0.750 eV lies inside the series. The ratios exceed $\gamma$ at both ends because $\xi$ and $\Delta E_N$ are both negative. So I must read $\gamma$ from differences between metals, not from the ratio on one metal.

## Regimes of the sp response $s$

Now I relax the second premise. Let the sp part be $S_n+s\varepsilon$, with the same $s\ge 0$ for every $x$. Then $\Delta E_n=S_n+(n+s)\varepsilon$ and

$$\Gamma_s=\frac{n+s}{N+s}=1-\frac{x}{N+s}.$$

The two regimes are

$$\Gamma_s=\gamma+\frac{x\,s}{N^2}+\dots\quad(s\ll N),\qquad \Gamma_s=1-\frac{x}{s}+\dots\quad(s\gg N).$$

A response that ignores valency thus pushes every slope with $x>0$ towards 1. Setting $s=N$ gives $\Gamma_s=(1+\gamma)/2$, midway between the limits. For carbon the crossover is at $s=$ 4 for all three fragments.

## Regimes of the coupling $u$

Here I return to $s=0$ and ask when the d part is proportional to $n$. I use a two-electron orbital model: a filled adsorbate level at energy 0, and empty metal orbitals at $\Delta>0$, not coupled to each other. Each bond has matrix element $\beta$.

**Separate orbitals.** If each bond has its own adsorbate orbital and its own metal orbital, the problem splits into $n$ two-level problems. The d part is $n\left(\Delta-\sqrt{\Delta^2+4\beta^2}\right)$. It is proportional to $n$ at any $\beta$, so the valency rule needs no weak-coupling condition here.

**One shared orbital.** If a single adsorbate orbital serves all $n$ bonds, it couples to the symmetric combination of the metal orbitals with strength $\sqrt n\,\beta$. The other combinations stay at $\Delta$. Two electrons in the lowest level give

$$E_d(n)=\Delta-\sqrt{\Delta^2+4n\beta^2}=\Delta\left(1-\sqrt{1+nu}\right),\qquad u=\frac{4\beta^2}{\Delta^2}.$$

I let $\beta$ vary along the metal series at fixed $\Delta$, with both equal for C and CH$_x$ on a given metal. The plot of $\Delta E_n$ against $\Delta E_N$ then has the local slope

$$\Gamma_u=\frac{dE_d(n)/d\beta}{dE_d(N)/d\beta}=\gamma\sqrt{\frac{1+Nu}{1+nu}} .$$

For $n\ge1$ the regimes are

$$\Gamma_u=\gamma\left(1+\frac{x u}{2}+\dots\right)\quad(Nu\ll1),$$

$$\Gamma_u=\sqrt\gamma\left(1-\frac{x}{2nNu}+\dots\right)\quad(nu\gg1).$$

The slope climbs from $\gamma$ to $\sqrt\gamma$. I place the crossover at the geometric mean of the limits, $\Gamma_u=\gamma^{3/4}$. Solving for $u$,

$$u^*=\frac{1}{\sqrt{nN}},\qquad \beta^*=\frac{\Delta}{2\,(nN)^{1/4}} .$$

## Numbers for the two departures

I assume $s=$ 0.2, and separately $\beta=$ 1.0 eV with $\Delta=$ 4.0 eV, which gives $u=$ 0.250.

| Species | $\gamma$ | $\Gamma_s$ | $\Gamma_u$ | $u^*$ | $\beta^*$ (eV) |
|---|---|---|---|---|---|
| CH | 3/4 | 0.762 | 0.802 | 0.289 | 1.07 |
| CH$_2$ | 1/2 | 0.524 | 0.577 | 0.354 | 1.19 |
| CH$_3$ | 1/4 | 0.286 | 0.316 | 0.500 | 1.41 |

All three fragments sit below their crossover in $u$. Still, $Nu=$ 1.00 is not small. For CH the first-order term would raise the slope by 0.0938, while the closed form raises it by 0.0518. I therefore keep the closed form.

## Consequence for hydrogenation steps

For CH$_x^*+\mathrm{H}^++e^-\to$ CH$_{x+1}^*$ with $x=0,1,2$, I take the gas-phase, proton and thermal terms as metal independent and collect them in $c_x$. I also take the adsorption energies as independent of potential. The reaction energy at zero potential is

$$\Delta E_{n-1}-\Delta E_n+c_x=S_{n-1}-S_n-\varepsilon+c_x .$$

With the sp response included, $s\varepsilon$ cancels, so this energy does not depend on $s$. Against $\Delta E_N$ its slope is $-1/(N+s)$, which is $-1/4$ for carbon at $s=0$.

From the weak to the strong end of the model series each step rises by 1.00 eV. One electron is consumed per step, so the potential at which the step is thermoneutral falls by 1.00 V, equally for all three steps.